# Sea-averaged inverse curvature and the Drude weight of a Kane band, part 2

The problem is the Drude weight \(D\) of independent electrons, with density \(n\) and charge \(-e\), in a band whose energy \(E\) depends only on \(k=|\mathbf k|\). At zero temperature the filled states form a ball \(B\) of radius \(k_F\), with Fermi energy \(E_F\). We work in three dimensions with two spin states, so \(n=k_F^3/(3\pi^2)\). A prime denotes \(d/dk\), \(\hat n_i=k_i/k\), and the group velocity is \(v=E'/\hbar\), equal to \(v_F\) at \(k_F\).

The inverse-curvature tensor is \(W_{ij}=\hbar^{-2}\partial_i\partial_jE\), with \(\partial_i=\partial/\partial k_i\). The direction average of each diagonal element of \(\hbar^2W_{ij}\) is \(\frac13[E''+2E'/k]\). Over the filled states,

\[
\Big\langle \frac{1}{\hbar^2}\frac{\partial^2E}{\partial k_i\,\partial k_j}\Big\rangle
=\frac{\delta_{ij}}{m_p(k_F)},\qquad
\frac{1}{m_p(k)}=\frac{1}{\hbar^2k}\frac{dE}{dk}.
\tag{1}
\]

Here \(m_p\) is the momentum mass. The Drude weight, which multiplies \(\delta(\omega)\) in \(\mathrm{Re}\,\sigma\), is

\[
D=\frac{\pi ne^2}{m_p(k_F)},
\tag{2}
\]

For a Kane band with edge mass \(m\) and nonparabolicity \(\alpha\), with energy measured from the edge,

\[
E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad
m_p(k_F)=m(1+2\alpha E_F)=m\sqrt{1+\frac{2\alpha\hbar^2k_F^2}{m}}.
\tag{3}
\]

With \(s=1+2\alpha E_F\), the radial curvature mass at \(k_F\), for a force along \(\mathbf k\), is \(m_l=ms^3\), and

\[
\frac{d}{dn}\left(\frac{n}{m_p}\right)
=\frac{1}{m_p}\left[1-\frac13\left(1-\frac1{s^2}\right)\right]
=\frac13\left(\frac1{m_l}+\frac2{m_p}\right),
\tag{11}
\]

The two-band Hamiltonian \(H=\frac G2\beta+a\,\mathbf k\cdot\boldsymbol\alpha\) has this conduction band if \(G=1/\alpha\) and \(a^2=\hbar^2G/(2m)\). The matrices \(\beta\) and \(\alpha_i\) anticommute with one another and square to one. Its \(W_{ij}\) is a second-order interband sum.

In a weak field \(\mathbf F\), \(\hbar\,d\mathbf k/dt=-e\mathbf F\). With \(K=ne^2/m_p(k_F)\), relaxation time \(\tau\) and fields varying as \(e^{-i\omega t}\),

\[
\sigma(\omega)=K\int_0^\infty e^{-t/\tau+i\omega t}dt=\frac{K\tau}{1-i\omega\tau},
\qquad
\mathrm{Re}\,\sigma=\frac{K\tau}{1+\omega^2\tau^2}.
\tag{14}
\]

The free-electron mass is \(m_0\). The shell example in the numerical output is \(E=-k^2+k^4\), filled to \(E=-0.1\), where the sea is not a ball.

### The Fermi-surface form

The same result can be written with the density of states per volume and energy, \(g\). In the relaxation-time approximation the steady change of the occupation \(f\) balances the drift, \(-(e/\hbar)\mathbf F\cdot\nabla_kf=-\delta f/\tau\). Since \(\nabla_kf=\hbar\mathbf v\,\partial f/\partial E\), this gives \(\delta f=e\tau\,\mathbf F\cdot\mathbf v\,\partial f/\partial E\). Summing \(-e\mathbf v\,\delta f\) at zero temperature, where \(-\partial f/\partial E=\delta(E-E_F)\), gives

\[
\sigma(0)=e^2\tau(E_F)\,\frac{g(E_F)v_F^2}{3}.
\]

The factor \(1/3\) is the average of \(v_x^2/v^2\) over directions. From \(n=k^3/(3\pi^2)\) follows \(g=dn/dE=k^2/(\pi^2E')\). With \(v=E'/\hbar\),

\[
\frac{gv_F^2}{3}=\frac{k_F^2E'(k_F)}{3\pi^2\hbar^2}
=\frac{k_F^3}{3\pi^2}\,\frac{E'(k_F)}{\hbar^2k_F}=\frac{n}{m_p(k_F)} .
\tag{15}
\]

The sea and surface pictures therefore agree. An energy-dependent \(\tau\) enters the zero-temperature static conductivity through its value at \(E_F\). The mobility is \(e\tau(E_F)/m_p(k_F)\).

### Limits of the Kane result

At low density, expanding the square root in equation (3) gives \(1/m_p\approx(1-\alpha\hbar^2k_F^2/m)/m\), and \(D\) is nearly proportional to \(n\). At high density within the model, \(\alpha E^2\approx\hbar^2k^2/(2m)\), so the velocity tends to \(v_\infty=1/\sqrt{2\alpha m}\). Then \(m_p\approx\hbar k_F/v_\infty\) and \(D\propto n^{2/3}\). The radial inverse mass falls faster than \(1/m_p\), but \(D\) survives, because a field still turns the velocities of electrons moving across it.

### Worked example: heavily doped InGaAs

The parameters are rough typical values for n-type InGaAs lattice-matched to InP: \(m=0.04\,m_0\), \(\alpha=1.2\) eV\(^{-1}\) and \(n=5\times10^{18}\) cm\(^{-3}\). The relaxation time is set to 0.1 ps and the background permittivity to \(\varepsilon_b=12\).

In units of nm\(^{-3}\) the density is \(5\times10^{-3}\), so

\[
k_F=(3\pi^2\times5\times10^{-3})^{1/3}\ \text{nm}^{-1}=0.529\ \text{nm}^{-1}.
\]

The parabolic energy \(\hbar^2k_F^2/(2m)\) is 0.2666 eV. Solving the quadratic in equation (3) gives

\[
E_F=\frac{\sqrt{1+4(1.2)(0.2666)}-1}{2(1.2)}\ \text{eV}=0.212\ \text{eV}.
\]

Hence \(s=1.510\), and the masses are \(m_p=0.04\times1.510\,m_0=0.0604\,m_0\) and \(m_l=0.04\times1.510^3\,m_0=0.138\,m_0\).

Equation (1) was tested by finite differences of \(E(\mathbf k)\) along Cartesian axes, averaged over the ball with these parameters. Each diagonal element came out as \(16.5586/m_0\), equal to \(1/m_p\), and the largest deviation of any element from equation (1) was \(3.3\times10^{-7}\) of \(1/m_p\). The average of the interband sum, from numerical diagonalization of the two-band Hamiltonian, is also \(16.5586/m_0\). At the Fermi surface alone, one third of the trace is \(13.46/m_0\). By equation (11), the last electrons added contribute \(13.46/16.56=0.81\) times the average contribution.

The transport results are

\[
D=7.33\times10^{16}\ \text{S/(cm s)},\qquad
\sigma(0)=\frac{D\tau}{\pi}=2.33\times10^3\ \text{S/cm},
\]

and a mobility of about 2900 cm\(^2\)/(V s). At the same density, using the edge mass would make \(D\) too large by a factor 1.51. Using \(m_l\) would reduce it to 0.44 of its value.

A tenfold rise in density shows the nonparabolicity directly. From \(10^{18}\) to \(10^{19}\) cm\(^{-3}\), with \(m\) and \(\alpha\) fixed, \(m_p\) rises from 0.0480 to 0.0696 \(m_0\). The weight \(D\) rises from \(1.85\times10^{16}\) to \(1.27\times10^{17}\) S/(cm s), a factor 6.9 instead of 10.

For an optical estimate, the relative permittivity is \(\varepsilon_b+i\sigma/(\varepsilon_0\omega)\). When \(\omega\tau\gg1\), equation (14) gives \(\sigma\approx iK/\omega\), so the permittivity is \(\varepsilon_b-K/(\varepsilon_0\omega^2)\). It vanishes at

\[
\omega_p^2=\frac{ne^2}{\varepsilon_0\varepsilon_bm_p(k_F)},\qquad
\hbar\omega_p=0.098\ \text{eV}.
\tag{16}
\]

The broadening \(\hbar/\tau\) is 6.6 meV, so \(\omega_p\tau\) is about 15. For independent electrons at zero temperature, a vertical interband transition into an empty state needs at least the gap plus \(E_F\), which is 0.96 eV for a gap of 0.75 eV. In a real layer at room temperature the onset is smeared and begins lower, because states below \(E_F\) are partly empty and heavy doping narrows the gap. The plasma energy is about a tenth of 0.96 eV and stays well below the onset.

### Temperature at fixed density

At finite temperature the average has weight \(k^2f\), and integration by parts of the radial form gives

\[
\langle W_{ii}\rangle
=\frac{1}{3\pi^2\hbar^2n}\int_0^\infty f\,(k^2E')'\,dk
=\frac1n\int_0^\infty\left(-\frac{\partial f}{\partial k}\right)\frac{N(k)}{m_p(k)}\,dk,
\tag{17}
\]

with no sum over \(i\) and \(N(k)=k^3/(3\pi^2)\), the density enclosed by radius \(k\). The boundary terms vanish at the origin and where \(f\to0\).

The sign of the thermal change follows from the curvature of \(\phi=N/m_p\) as a function of \(N\). Put \(y=2\alpha\hbar^2k^2/m\), so \(m_p=m\sqrt{1+y}\) and \(dy/dN=2y/(3N)\). Then

\[
m\frac{d\phi}{dN}=\frac{1}{\sqrt{1+y}}-\frac{y}{3(1+y)^{3/2}}
=\frac{1+2y/3}{(1+y)^{3/2}} .
\]

The logarithmic derivative of the last expression with respect to \(y\) is

\[
\frac{2/3}{1+2y/3}-\frac{3/2}{1+y}
=-\frac{5/6+y/3}{(1+2y/3)(1+y)}<0 .
\]

Thus \(\phi\) is concave. The weight \(-\partial f/\partial k\) falls short of total weight one by the emptiness of the band-edge state, and the missing weight can be assigned to \(N=0\), where \(\phi=0\). Fixed density means that the mean of \(N\) is \(n\). The mean of a concave function lies below its value at the mean, so heating at fixed density lowers \(D\) in this band. At 300 K the reduction is 1.6 %, and the chemical potential is 0.208 eV. This holds \(m\) and \(\alpha\) fixed. In a real crystal they change with temperature too: in the three-level model below, narrowing the gap from 0.816 to 0.75 eV at fixed coupling raises \(D\) by 3.4 %. The parameters must therefore belong to the temperature of use, and a measured \(D\) need not fall on heating.

### Other neglected effects

**Further bands.** A three-level Kane matrix includes the split-off band and the free-electron term. With gap 0.75 eV, split-off energy 0.35 eV and the same edge mass and density, it gives \(m_p=0.0588\,m_0\). The weight is then 2.8 % above the value from equation (3). In this matrix the edge mass fixes the Kane energy \(E_P\), which measures the conduction-valence coupling, at 20.1 eV. The size and sign of the shift depend on that value. If a remote-band term in the conduction band keeps the edge mass at \(0.04\,m_0\), the shift is \(-0.6\) % for \(E_P=22\) eV and \(-6.3\) % for \(E_P=25.3\) eV, a value often tabulated for this alloy. This is a change of dispersion. Equation (1) holds for the new isotropic band too, with its own slope at \(k_F\).

**Warping.** Let the energy be multiplied by \(1+wQ\), where \(Q=\hat n_x^4+\hat n_y^4+\hat n_z^4-3/5\). The angular mean of \(Q\) is zero because each fourth power averages to \(1/5\). Cubic symmetry keeps the averaged tensor isotropic, so its trace suffices. To first order in \(w\), the change in curvature contributes a surface integral proportional to \(E'(k_F)Q\). The displacement of the Fermi surface, also proportional to \(Q\), multiplies a constant trace. Both integrate to zero at fixed density. For a chosen \(w=0.10\), an energy spread of 6.7 % over directions, \(D\) rises by 0.163 %. At half the amplitude it rises by 0.041 %, a fourfold reduction as expected for a second-order effect.

**Other valleys.** Take an L-valley offset of 0.5 eV and a total density-of-states mass of \(0.6\,m_0\), both rough. Boltzmann occupation at 300 K then places a fraction of roughly \(3\times10^{-5}\) of the electron density there. This estimate is for equilibrium, and electrons heated by a strong field can transfer in larger numbers.

**Finite field.** A field of 1 kV/cm acting for \(\tau\) displaces the sphere by \(eF\tau/\hbar=0.029\,k_F\). For a rigid displacement, the current per unit displacement falls by 0.015 %.

**Carrier interactions.** In a nonparabolic band the current is not proportional to total crystal momentum. Collisions or interactions that conserve momentum can therefore change the current, and equation (2) is a result for independent carriers. A scale for exchange is the magnitude of the plane-wave exchange energy of an electron at \(k_F\). With that point as origin, a ray at angle \(\theta\) to the inward normal has length \(2k_F\cos\theta\) inside the sphere, so

\[
\frac{e^2}{8\pi^3\varepsilon_0\varepsilon_b}\int_B\frac{d^3k'}{|\mathbf k_F-\mathbf k'|^2}
=\frac{e^2}{8\pi^3\varepsilon_0\varepsilon_b}\,2\pi k_F
=\frac{e^2k_F}{4\pi^2\varepsilon_0\varepsilon_b}.
\]

This is 0.020 eV, or 0.095 of \(E_F\). It indicates the strength of interactions and is not an estimate of the error in \(D\).

### Use for real layers

The edge mass, gap and density describe the regime of degenerate InGaAs contact layers, and a mobility of a few thousand cm\(^2\)/(V s) is a reasonable size there. The relaxation time was chosen, however, so the mobility is not a prediction. Real layers break the zero-temperature and single-Kane-band assumptions. In the separate estimates above the first moves \(D\) by \(-1.6\) % at fixed band parameters, and the second by between about \(+3\) % and \(-6\) %, depending on the Kane energy assumed. Uncertainty in \(m\) and in the active electron density enters as well, and the effect of interactions remains unsized. For these parameters the second significant figure of \(D\) from equation (3) is therefore already uncertain. If a better isotropic dispersion is available, its slope at \(k_F\) should replace equation (3), while equation (1) stays the same. The further digits quoted above and in the numerical output below serve only for comparison with an implementation.

## Calculated quantities

```
Band-edge mass (input): 0.040 m0
Nonparabolicity alpha (input): 1.20 1/eV
Electron density (input): 5.00e+18 cm^-3
Relaxation time (input): 0.10 ps
Background relative permittivity (input): 12.0
Fermi wave number: 0.5290 1/nm
Parabolic energy hbar^2 kF^2/(2 m_edge): 0.2666 eV
Fermi energy above band edge: 0.2124 eV
Factor 1 + 2 alpha E_F: 1.5098
Momentum mass at Fermi surface: 0.06039 m0
Radial curvature mass at Fermi surface: 0.13766 m0
Inverse momentum mass: 16.5586 1/m0
Sea average of W_xx, W_yy, W_zz: 16.5586 16.5586 16.5586 1/m0
Largest tensor deviation times m_p: 3.3e-07
Trace/3 of W at Fermi surface only: 13.4604 1/m0
Interband-sum average of W_zz: 16.5586 1/m0
Displaced-sphere inverse mass: 16.5585 1/m0
Density-of-states form divided by n: 16.5585 1/m0
Drude weight D: 7.3295e+16 S/(cm s)
D with band-edge mass, relative to true D: 1.5098
D with radial curvature mass, relative to true D: 0.4387
DC conductivity: 2333.1 S/cm
Mobility: 2912 cm^2/(V s)
Screened plasma energy: 0.0975 eV
n = 1e+18 cm^-3: E_F = 0.0829 eV, m_p = 0.04796 m0, D = 1.846e+16 S/(cm s)
n = 5e+18 cm^-3: E_F = 0.2124 eV, m_p = 0.06039 m0, D = 7.329e+16 S/(cm s)
n = 1e+19 cm^-3: E_F = 0.3087 eV, m_p = 0.06964 m0, D = 1.271e+17 S/(cm s)
Temperature of use (input): 300 K
Chemical potential at that temperature: 0.2075 eV
Thermal change of D at fixed density: -1.60 %
Gap and split-off energy (inputs): 0.75 0.35 eV
Kane energy E_P fitted to edge mass: 20.14 eV
Momentum mass, three-level Kane matrix: 0.05877 m0
Resulting change of D: 2.76 %
Warping amplitude (input): 0.10
Energy spread over directions from warping: 6.7 %
Warping change of D: 0.163 %; at half amplitude: 0.041 %
L-valley offset and total DOS mass (inputs): 0.50 eV, 0.60 m0
L-valley electron fraction: 2.8e-05
Drift field (input): 1.0 kV/cm
Sphere displacement over kF: 0.0287
Change of current per displacement: -0.015 %
Exchange scale e^2 kF/(4 pi^2 eps0 eps): 0.0202 eV
Exchange scale over Fermi energy: 0.095
Lower bound of interband onset, gap + E_F: 0.962 eV
Level broadening hbar/tau: 6.58 meV
Shell example, sea average: 1.6961; outer-surface value alone: 1.5492 (model units)
```
